# Saturation Dose of Atomic Layer Deposition in a Deep Narrow Hole: a program that tests the result

```python
"""
Result under test: precursor dose needed to saturate a blind cylindrical hole
in atomic layer deposition under molecular flow.
  (1-eps)*H + ln(1/eps)/s <= Q/S <= H + ln(1/eps)/s
  H = (3/2) a^2 + (9/16) a ln a + O(a)   for large a
a   : aspect ratio depth/diameter      s : sticking probability, bare surface
S   : molecules bound per area at full coverage
Q   : molecules per area striking the mouth plane during the pulse
eps : largest bare fraction left anywhere in the hole
H   : mean number of surface hits before escape, from the worst place
Lengths are in hole diameters and doses in units of S until the example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import lu_factor, lu_solve, toeplitz


def disc_to_disc(x):
    """Probability that a cosine-law molecule goes from disc to equal disc."""
    return (np.sqrt(1.0 + x * x) - x) ** 2


def hop_matrix(a, rings_per_diameter):
    """Hop probabilities among wall rings (mouth first) and the bottom disc."""
    count = int(round(a * rings_per_diameter))
    h = a / count
    n = np.arange(count)
    column = (disc_to_disc(np.abs(n - 1) * h) - 2 * disc_to_disc(n * h)
              + disc_to_disc((n + 1) * h)) / (4 * h)
    column[0] = 1 - 2 * (1 - disc_to_disc(h)) / (4 * h)
    hop = np.zeros((count + 1, count + 1))
    hop[:count, :count] = toeplitz(column)
    upper = a - n * h
    lower = np.maximum(a - (n + 1) * h, 0.0)
    to_ring = disc_to_disc(lower) - disc_to_disc(upper)
    hop[count, :count] = to_ring
    hop[:count, count] = to_ring / (4 * h)
    return hop


def mean_hits(a, rings_per_diameter):
    hop = hop_matrix(a, rings_per_diameter)
    return np.linalg.solve(np.eye(len(hop)) - hop, hop.sum(axis=1))


def open_tube_hits(a, rings_per_diameter):
    """Mean hits from the middle of a tube of length 2a open at both ends."""
    hop = hop_matrix(2 * a, rings_per_diameter)[:-1, :-1]
    result = np.linalg.solve(np.eye(len(hop)) - hop, hop.sum(axis=1))
    return result[len(hop) // 2]


def dose_on_grid(a, s, eps, rings_per_diameter):
    """Solve the nonlinear time-integrated balance for the required dose."""
    hop = hop_matrix(a, rings_per_diameter)
    factors = lu_factor(np.eye(len(hop)) - hop)
    least_exposure = np.log(1 / eps) / s
    theta = np.ones(len(hop))
    largest_hits = lu_solve(factors, hop @ theta).max()
    dose = 0.0
    for _ in range(200):
        loss = lu_solve(factors, hop @ theta)
        new_dose = least_exposure + loss.max()
        theta = 1 - np.exp(-s * (new_dose - loss))
        change = abs(new_dose - dose)
        dose = new_dose
        if change < 1e-10 * dose:
            break
    assert change < 1e-10 * dose
    slack = 1e-9 * dose
    assert dose <= largest_hits + least_exposure + slack
    assert dose >= (1 - eps) * largest_hits + least_exposure - slack
    return dose


def extrapolate(function, coarse=4):
    """Remove the error quadratic in ring width."""
    return (4 * function(2 * coarse) - function(coarse)) / 3


def required_dose(a, s, eps, coarse=4):
    return extrapolate(lambda n: dose_on_grid(a, s, eps, n), coarse)


def bottom_hits(a):
    return extrapolate(lambda n: mean_hits(a, n)[-1])


def monte_carlo_hits(a, molecules, seed):
    """Follow molecules from the bottom; count surface hits until escape."""
    rng = np.random.default_rng(seed)
    radius = 0.5
    r = radius * np.sqrt(rng.random(molecules))
    px, py = r.copy(), np.zeros(molecules)
    height = np.zeros(molecules)
    on_bottom = np.ones(molecules, dtype=bool)
    label = np.arange(molecules)
    hits = np.zeros(molecules)
    while len(label):
        u = rng.random(len(label))
        phi = 2 * np.pi * rng.random(len(label))
        cos_n, sin_n = np.sqrt(1 - u), np.sqrt(u)
        side, other = sin_n * np.cos(phi), sin_n * np.sin(phi)
        nx, ny = -px / radius, -py / radius
        dx = np.where(on_bottom, side, cos_n * nx - side * ny)
        dy = np.where(on_bottom, other, cos_n * ny + side * nx)
        dz = np.where(on_bottom, cos_n, other)
        aa = dx * dx + dy * dy + 1e-300
        bb = px * dx + py * dy
        cc = np.minimum(px * px + py * py - radius ** 2, 0.0)
        path = (-bb + np.sqrt(bb * bb - aa * cc)) / aa
        new_height = height + path * dz
        down = new_height < 0
        path[down] = -height[down] / dz[down]
        px, py = px + path * dx, py + path * dy
        wall = ~down
        scale = np.ones(len(label))
        scale[wall] = radius / np.hypot(px[wall], py[wall])
        px, py = px * scale, py * scale
        height = np.where(down, 0.0, new_height)
        on_bottom = down
        stay = height < a
        hits[label[stay]] += 1
        px, py, height = px[stay], py[stay], height[stay]
        on_bottom, label = on_bottom[stay], label[stay]
    return hits.mean(), hits.std() / np.sqrt(molecules)


def bare_after_pulse(a, s, dose, rings_per_diameter, steps):
    """Step the coverage through the pulse; return largest bare fraction."""
    hop = hop_matrix(a, rings_per_diameter)
    from_mouth = 1 - hop.sum(axis=1)
    unit = np.eye(len(hop))

    def rate(theta):
        stick = s * (1 - theta)
        flux = np.linalg.solve(unit - hop * (1 - stick), from_mouth)
        return stick * flux

    theta = np.zeros(len(hop))
    dq = dose / steps
    for _ in range(steps):
        k1 = rate(theta)
        k2 = rate(theta + dq * k1 / 2)
        k3 = rate(theta + dq * k2 / 2)
        k4 = rate(theta + dq * k3)
        theta = theta + dq * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return 1 - theta.min()


# Disc-to-disc probability against the direct double surface integral.
node, weight = np.polynomial.legendre.leggauss(40)
r_node, r_weight = 0.25 * (node + 1), 0.25 * weight
angle = 2 * np.pi * np.arange(64) / 64
r1 = r_node[:, None, None]
r2 = r_node[None, :, None]
gap = 1.0
dist2 = gap**2 + r1**2 + r2**2 - 2 * r1 * r2 * np.cos(angle)
inner = (gap**2 / (np.pi * dist2**2)).mean(axis=2) * 2 * np.pi
w1, w2 = r_node * r_weight, r_node * r_weight
disc_direct = 2 * np.pi * (w1 @ inner @ w2) / (np.pi * 0.25)
assert abs(disc_direct - disc_to_disc(gap)) < 1e-8

# Hop variance by tracing rays from a wall point, against the area under F.
grid = (np.arange(800) + 0.5) / 800 * np.pi - np.pi / 2
beta, psi = np.meshgrid(grid, grid, indexing="ij")
ux, uy = np.cos(beta) * np.cos(psi), np.cos(beta) * np.sin(psi)
start_x = -0.5
ray_length = -2 * start_x * ux / (ux**2 + uy**2)
hop_z = ray_length * np.sin(beta)
cell = (np.pi / 800) ** 2
variance_ray = np.sum(ux / np.pi * hop_z**2 * np.cos(beta)) * cell
variance_area = quad(disc_to_disc, 0, np.inf)[0]
assert abs(variance_ray - 2 / 3) < 1e-4
assert abs(variance_area - 2 / 3) < 1e-6

# Mean number of hits: integral equation against single-molecule tracking.
mc_aspect = 10
mc_mean, mc_error = monte_carlo_hits(mc_aspect, 30000, 7)
hits_ten = bottom_hits(mc_aspect)
# 1 % covers the bottom being treated as one zone in the ring method.
assert abs(mc_mean - hits_ten) < 4 * mc_error + 0.01 * hits_ten

# Time-integrated theorem against explicit stepping through a pulse.
eps = 0.01
step_aspect, step_stick = 8, 0.1
step_dose = dose_on_grid(step_aspect, step_stick, eps, 6)
bare = bare_after_pulse(step_aspect, step_stick, step_dose, 6, 800)
assert abs(bare / eps - 1) < 0.01

# Square law and its logarithmic correction. The ring width leaves the number
# of hits about 1 too low at a=100 and about 4 too low at a=200.
aspects = [25, 50, 100, 200]
hits = {a: bottom_hits(a) for a in aspects}
ratio = [hits[a] / (1.5 * a * a) for a in aspects]
assert all(x > y > 1 for x, y in zip(ratio, ratio[1:]))
assert ratio[-1] < 1.04
rest = {a: (hits[a] - 1.5 * a * a) / a for a in aspects}
log_slope = (rest[200] - rest[100]) / np.log(2)
# Higher corrections fall off only as logarithms over a, and the ring width
# still lowers this slope by about 0.016, hence the tolerance.
assert abs(log_slope - 9 / 16) < 0.15

# The bottom adds no logarithm: compare with a doubled tube without a bottom.
excess = {a: (hits[a] - extrapolate(lambda n: open_tube_hits(a, n))) / a
          for a in (50, 100)}
bottom_log = (excess[100] - excess[50]) / np.log(2)
assert abs(bottom_log) < 0.15

# Strong sticking gives the square law; weak sticking gives almost no growth.
strong_ratio = required_dose(200, 1.0, eps) / required_dose(100, 1.0, eps)
weak_ratio = required_dose(20, 1e-4, eps) / required_dose(10, 1e-4, eps)
assert abs(strong_ratio / 4 - 1) < 0.03
assert 1 < weak_ratio < 1.02

# Worked example: TiCl4 pulse of a TiN liner; rough typical inputs.
diameter_nm, depth_nm = 100.0, 5000.0
temperature, pressure_torr = 673.0, 0.1
growth_nm, density_g_cm3, stick = 0.04, 5.2, 0.01
molecule_nm, film_nm = 0.6, 5.0
open_fraction, gas_gap_cm = 0.2, 1.0
binding_ev, attempt_time = 0.5, 1e-13
mass_ticl4_u = 47.867 + 4 * 35.45
mass_tin_u = 47.867 + 14.007

kt = const.k * temperature
mass = mass_ticl4_u * const.atomic_mass
pressure = pressure_torr * const.torr
aspect = depth_nm / diameter_nm
sites = (density_g_cm3 * 1e3 * growth_nm * 1e-9
         / (mass_tin_u * const.atomic_mass))
speed = np.sqrt(8 * kt / (np.pi * mass))
flux = pressure / np.sqrt(2 * np.pi * mass * kt)
assert abs(flux / (pressure / kt * speed / 4) - 1) < 1e-12

dose = required_dose(aspect, stick, eps)
dose_fine = required_dose(aspect, stick, eps, coarse=8)
assert abs(dose / dose_fine - 1) < 2e-3
hit_max = extrapolate(lambda n: mean_hits(aspect, n).max())
flat_dose = np.log(1 / eps) / stick
simple_dose = 1.5 * aspect**2 + flat_dose
pulse = dose * sites / flux
exposure = pulse * pressure_torr
crossover = np.sqrt(2 * np.log(1 / eps) / (3 * stick))
double_ratio = required_dose(2 * aspect, stick, eps) / dose

# Sizes of effects left out, and of the uncertainty in sticking.
free_path = kt / (np.sqrt(2) * np.pi * (molecule_nm * 1e-9)**2 * pressure)
knudsen = free_path / (diameter_nm * 1e-9)
late_aspect = (depth_nm - film_nm) / (diameter_nm - 2 * film_nm)
late_rise = required_dose(late_aspect, stick, eps) / dose - 1
hole_diffusion = diameter_nm * 1e-9 * speed / 3
transit = (depth_nm * 1e-9) ** 2 / (2 * hole_diffusion)
residence = attempt_time * np.exp(binding_ev * const.e / kt)
surface_time = residence * hit_max
caught = (4 * aspect + 1) / dose
gas_diffusion = speed * free_path / 3
net_flux = open_fraction * caught * flux
depletion = net_flux * gas_gap_cm * 1e-2 / (gas_diffusion * pressure / kt)
dose_low = required_dose(aspect, stick / 10, eps)
dose_high = required_dose(aspect, stick * 10, eps)
assert knudsen > 100 and transit + surface_time < 0.01 * pulse

print(f"disc to disc, gap 1 diameter: {disc_direct:.5f} (direct)")
print(f"disc to disc, formula: {disc_to_disc(gap):.5f}")
print(f"hop variance, ray tracing: {variance_ray:.5f} d^2")
print(f"hits from bottom, a=10, tracking: {mc_mean:.1f} +- {mc_error:.1f}")
print(f"hits from bottom, a=10, integral equation: {hits_ten:.1f}")
print(f"pulse stepping, a={step_aspect}, s={step_stick}: "
      f"dose {step_dose:.1f} S")
print(f"pulse stepping, largest bare fraction: {bare:.5f}")
for a, q in zip(aspects, ratio):
    print(f"a={a}: hits from bottom {hits[a]:.0f}, over 1.5a^2 {q:.4f}")
print(f"coefficient of a ln a, coarse rings: {log_slope:.3f} (theory {9/16:.4f})")
print(f"part of it due to the bottom: {bottom_log:.3f} (theory 0)")
print(f"dose ratio a 100->200, s=1: {strong_ratio:.3f}")
print(f"dose ratio a 10->20, s=0.0001: {weak_ratio:.4f}")
print("--- example: TiCl4 pulse for TiN, rough inputs ---")
print(f"diameter: {diameter_nm:.0f} nm, depth: {depth_nm:.0f} nm")
print(f"aspect ratio: {aspect:.0f}")
print(f"temperature: {temperature:.0f} K")
print(f"TiCl4 pressure: {pressure_torr} Torr")
print(f"growth per cycle: {growth_nm} nm")
print(f"film density: {density_g_cm3} g/cm3")
print(f"sticking s: {stick}, allowed bare fraction: {eps}")
print(f"TiCl4 mass: {mass_ticl4_u:.2f} u, TiN mass: {mass_tin_u:.2f} u")
print(f"bound molecules S: {sites*1e-4:.3e} cm^-2")
print(f"mean speed: {speed:.0f} m/s")
print(f"flux at mouth: {flux*1e-4:.3e} cm^-2 s^-1")
print(f"largest mean number of hits H: {hit_max:.0f}")
print(f"flat-surface dose: {flat_dose:.0f} S")
print(f"dose, full solution: {dose:.0f} S")
print(f"dose, 1.5a^2 + ln(1/eps)/s: {simple_dose:.0f} S")
print(f"exposure: {exposure:.3e} Torr s = {exposure*1e6:.0f} langmuir")
print(f"pulse time: {pulse*1e3:.1f} ms")
print(f"crossover aspect ratio: {crossover:.1f}")
print(f"dose ratio on doubling depth: {double_ratio:.2f}")
print("--- effects left out and uncertainty ---")
print(f"molecular diameter: {molecule_nm} nm")
print(f"mean free path, no carrier gas: {free_path*1e6:.0f} um, Knudsen no.: {knudsen:.0f}")
print(f"film {film_nm:.0f} nm, inside hole only: aspect ratio {late_aspect:.1f}, "
      f"dose rise {100*late_rise:.1f} %")
print(f"transit time: {transit*1e6:.2f} us")
print(f"physisorption energy: {binding_ev} eV, "
      f"attempt time: {attempt_time:.0e} s")
print(f"total surface residence: {surface_time*1e6:.2f} us")
print(f"share of entering molecules bound: {100*caught:.1f} %")
print(f"open area: {100*open_fraction:.0f} %, gas gap: {gas_gap_cm:.0f} cm")
print(f"depletion above wafer, order of magnitude: {100*depletion:.0f} %")
print(f"dose at s={stick/10:.3f}: {dose_low:.0f} S")
print(f"dose at s={stick*10:.1f}: {dose_high:.0f} S")
print("no test failed")
```

Printed output:

```
disc to disc, gap 1 diameter: 0.17157 (direct)
disc to disc, formula: 0.17157
hop variance, ray tracing: 0.66667 d^2
hits from bottom, a=10, tracking: 190.7 +- 0.9
hits from bottom, a=10, integral equation: 191.1
pulse stepping, a=8, s=0.1: dose 173.8 S
pulse stepping, largest bare fraction: 0.01000
a=25: hits from bottom 1051, over 1.5a^2 1.1210
a=50: hits from bottom 3995, over 1.5a^2 1.0652
a=100: hits from bottom 15525, over 1.5a^2 1.0350
a=200: hits from bottom 61124, over 1.5a^2 1.0187
coefficient of a ln a, coarse rings: 0.529 (theory 0.5625)
part of it due to the bottom: 0.006 (theory 0)
dose ratio a 100->200, s=1: 3.936
dose ratio a 10->20, s=0.0001: 1.0107
--- example: TiCl4 pulse for TiN, rough inputs ---
diameter: 100 nm, depth: 5000 nm
aspect ratio: 50
temperature: 673 K
TiCl4 pressure: 0.1 Torr
growth per cycle: 0.04 nm
film density: 5.2 g/cm3
sticking s: 0.01, allowed bare fraction: 0.01
TiCl4 mass: 189.67 u, TiN mass: 61.87 u
bound molecules S: 2.024e+14 cm^-2
mean speed: 274 m/s
flux at mouth: 9.832e+18 cm^-2 s^-1
largest mean number of hits H: 3997
flat-surface dose: 461 S
dose, full solution: 4446 S
dose, 1.5a^2 + ln(1/eps)/s: 4211 S
exposure: 9.155e-03 Torr s = 9155 langmuir
pulse time: 91.5 ms
crossover aspect ratio: 17.5
dose ratio on doubling depth: 3.59
--- effects left out and uncertainty ---
molecular diameter: 0.6 nm
mean free path, no carrier gas: 436 um, Knudsen no.: 4357
film 5 nm, inside hole only: aspect ratio 55.5, dose rise 20.2 %
transit time: 1.37 us
physisorption energy: 0.5 eV, attempt time: 1e-13 s
total surface residence: 2.22 us
share of entering molecules bound: 4.5 %
open area: 20 %, gas gap: 1 cm
depletion above wafer, order of magnitude: 16 %
dose at s=0.001: 8576 S
dose at s=0.1: 4038 S
no test failed
```
